**Coulomb positivity and the Schwarz bound on repulsion integrals**

The program tests that the Coulomb form $(f|g)=\iint f^*(\mathbf r)g(\mathbf r')/|\mathbf r-\mathbf r'|$ is positive definite, and that $|(ij|kl)|\le Q_{ij}Q_{kl}$ with $Q_{ij}=(ij|ji)^{1/2}$. Here $R$ is the displacement between two pair densities, $d$ the distance between the orbitals inside a pair, $S$ their overlap, $p$ the sum of their exponents and $\mu$ a dipole. It asserts that real-space and Fourier-space energies agree, and that a matrix of repulsion integrals over ten pair densities has only positive eigenvalues; the lowest is 0.0195 after scaling to unit diagonal. For 625 integrals over one random set of complex orbitals the bound is never violated, while the version built from $|(ij|ij)|$ fails 288 times, a count that depends on the orbitals drawn. Analytic Gaussian integrals from PySCF are compared with the closed formulas for the charged pair and with the large-$R$ form $-2\mu^2/R^3$ for the neutral pair. For the charged pair the bound stays at 0.4205 hartree while the integral falls from 0.2121 hartree at 2 bohr to 0.0086 hartree at 50 bohr. For the neutral pair at 100 bohr the integral is $-5.0\times10^{-7}$ hartree and the bound is 0.188 hartree, so a threshold of $10^{-6}$ hartree cannot discard it.

## Check in Python

```python
# Result under test: the Coulomb form (f|g) = integral of f*(r) g(r') / |r-r'|
# is positive definite, (f|f) = (1/2 pi^2) * integral of |fhat(k)|^2 / k^2,
# hence |(ij|kl)| <= Q_ij Q_kl with Q_ij = sqrt((ij|ji)), and this bound does
# not change when one pair density is moved by R, while the integral decays.
# Atomic units. S: overlap of a pair; p: sum of its two Gaussian exponents;
# d: separation of the orbitals inside a pair; mu: dipole of a pair density.
import numpy as np
from scipy.integrate import quad
from scipy.special import erf
from pyscf import gto


def model_orbitals(centres, shells):
    """Gaussian orbitals; the H labels only carry the basis functions,
    since nuclei do not enter overlap, dipole or repulsion integrals."""
    atoms = [["H%d" % (i + 1), tuple(c)] for i, c in enumerate(centres)]
    basis = {"H%d" % (i + 1): [[l, [expo, 1.0]] for l, expo in shell]
             for i, shell in enumerate(shells)}
    mol = gto.M(atom=atoms, basis=basis, unit="Bohr", verbose=0)
    return mol, mol.intor("int2e", aosym="s1")


def close(x, y, rel):
    return abs(x - y) <= rel * abs(y)


# --- Gaussian resolution of 1/r and the integral over its width parameter
r_test, k_test = 1.7, 1.3
resolved = 2 / np.sqrt(np.pi) * quad(
    lambda t: np.exp(-(r_test * t) ** 2), 0, np.inf)[0]
assert close(resolved, 1 / r_test, 1e-8)
kernel_k = 2 * np.pi * quad(
    lambda t: np.exp(-k_test**2 / (4 * t * t)) / t**3, 0, np.inf)[0]
assert close(kernel_k, 4 * np.pi / k_test**2, 1e-7)

# --- Neutral, sign-changing, non-Gaussian density: real space against k space
def neutral(r):
    return (1 - r / 3) * np.exp(-r)


x, w = np.polynomial.legendre.leggauss(1000)
x, w = (x + 1) / 2, w / 2
r, wr = 40 * x, 40 * w
inner = r[:, None] * x[None, :]
inner_weight = r[:, None] * w[None, :] * inner**2 * neutral(inner)
outer_weight = 2 * (4 * np.pi) ** 2 * wr * r**2 * neutral(r)
# averages over angles of 1/|r-r'| and |r-r'| for r' < r
energy_real = np.sum(outer_weight * inner_weight.sum(axis=1) / r)
linear_average = r[:, None] + inner**2 / (3 * r[:, None])
linear_real = np.sum(outer_weight * (inner_weight * linear_average).sum(axis=1))
k, wk = 20 * x, 20 * w
fhat = 4 * np.pi * np.sinc(np.outer(k, r) / np.pi) @ (wr * r**2 * neutral(r))
energy_k = 2 / np.pi * np.sum(wk * fhat**2)
linear_k = -4 / np.pi * np.sum(wk * fhat**2 / k**2)
charge = 4 * np.pi * np.sum(wr * r**2 * neutral(r))
assert abs(charge) < 1e-10
assert energy_real > 0 and close(energy_k, energy_real, 1e-6)
assert linear_real < 0 and close(linear_k, linear_real, 1e-6)
print("Neutral density (1-r/3)exp(-r), r in bohr, atomic units:")
print(f" Coulomb energy form, real space = {energy_real:.6f} hartree")
print(f" Coulomb energy form, k space    = {energy_k:.6f} hartree")
print(f" form with kernel |r-r'|         = {linear_real:.6f} e^2 bohr")

# --- Strict positivity on a set of linearly independent pair densities
_, eri = model_orbitals(
    [(0, 0, 0), (1.5, 0, 0), (0, 1.8, 0), (0.4, 0.3, 2.0)],
    [[(0, 0.5)], [(0, 0.8)], [(0, 1.2)], [(0, 2.0)]])
first, second = np.tril_indices(4)
gram = eri[first[:, None], second[:, None], first[None, :], second[None, :]]
scale = np.sqrt(np.diag(gram))
lowest = np.linalg.eigvalsh(gram / np.outer(scale, scale))[0]
assert lowest > 1e-10
print(f"Pair densities in matrix = {len(first)}")
print(f"Lowest eigenvalue, unit-diagonal matrix = {lowest:.3e}")

# --- Complex orbitals: the conjugated bound holds, the other one fails
_, eri = model_orbitals([(0, 0, 0), (0.5, 0.7, 1.6)],
                        [[(0, 1.0), (1, 0.8)], [(0, 0.6), (1, 1.1)]])
rng = np.random.default_rng(7)
coef = rng.normal(size=(8, 5)) + 1j * rng.normal(size=(8, 5))
mo = np.einsum("pi,qj,rk,sl,pqrs->ijkl", coef.conj(), coef,
               coef.conj(), coef, eri, optimize=True)
q_right = np.sqrt(np.einsum("ijji->ij", mo).real)
q_wrong = np.sqrt(np.abs(np.einsum("ijij->ij", mo)))
limit_right = q_right[:, :, None, None] * q_right[None, None]
limit_wrong = q_wrong[:, :, None, None] * q_wrong[None, None]
broken_right = int(np.sum(np.abs(mo) > limit_right * (1 + 1e-10)))
broken_wrong = int(np.sum(np.abs(mo) > limit_wrong * (1 + 1e-10)))
assert broken_right == 0 and broken_wrong > 0
print(f"Complex orbitals: integrals tested = {mo.size}")
print(f" violations with Q^2=(ij|ji): {broken_right}")
print(f" violations with Q^2=|(ij|ij)|: {broken_wrong}")

# --- Main example: a pair density and its copy displaced by R
a, b, d = 1.0, 0.5, 1.0
p = a + b
print(f"Pair: exponents {a}, {b} bohr^-2; d = {d} bohr; p = {p} bohr^-2")
print("R/bohr, integral/hartree, bound/hartree, bound/integral, (S^2/R)/hartree")
bounds = []
for R in (2.0, 5.0, 10.0, 20.0, 50.0):
    mol, eri = model_orbitals([(0, 0, 0), (d, 0, 0), (0, 0, R), (d, 0, R)],
                              [[(0, a)], [(0, b)], [(0, a)], [(0, b)]])
    S = mol.intor("int1e_ovlp")[0, 1]
    value = eri[0, 1, 2, 3]
    bound = np.sqrt(eri[0, 1, 0, 1] * eri[2, 3, 2, 3])
    bounds.append(bound)
    assert value < bound
    assert close(value, S**2 * erf(np.sqrt(p / 2) * R) / R, 1e-9)
    assert close(bound, S**2 * np.sqrt(2 * p / np.pi), 1e-9)
    print(f" {R:5.1f}  {value:.6f}  {bound:.6f}  {bound/value:8.4f}"
          f"  {S**2/R:.6f}")
    if R == 2.0:
        # energy of (density minus its copy), by quadrature over k and angle
        direct = eri[0, 1, 0, 1] + eri[2, 3, 2, 3] - 2 * value
        u = 2 * x[None, :] - 1
        transform = S * np.exp(-k[:, None]**2 / (4 * p)) * (
            1 - np.exp(-1j * k[:, None] * u * R))
        by_k = np.sum(wk[:, None] * 2 * w[None, :]
                      * np.abs(transform)**2) / np.pi
        assert direct > 0 and close(by_k, direct, 1e-8)
        difference_energy = direct
assert np.ptp(bounds) < 1e-11
print(f"Overlap S = {S:.6f}")
print(f"Integral at R=0 (equals bound) = {eri[0, 1, 0, 1]:.6f} hartree")
print(f"Form for density minus copy, R=2 bohr = {difference_energy:.6f} hartree")

# --- The bound does see the separation inside a pair
print("Inside one pair: d/bohr, S, Q/hartree^(1/2)")
for inside in (1.0, 2.0, 4.0, 6.0):
    mol, eri = model_orbitals([(0, 0, 0), (inside, 0, 0)],
                              [[(0, a)], [(0, b)]])
    overlap = mol.intor("int1e_ovlp")[0, 1]
    Q = np.sqrt(eri[0, 1, 0, 1])
    S_formula = (2 * np.sqrt(a * b) / p)**1.5 * np.exp(-a * b * inside**2 / p)
    assert close(overlap, S_formula, 1e-8)
    assert close(Q, S_formula * (2 * p / np.pi)**0.25, 1e-7)
    print(f" {inside:.1f}  {overlap:.4e}  {Q:.4e}")

# --- Neutral s-p pair densities, and a charged density carrying a dipole
threshold = 1e-6
alpha = 1.0
print(f"Neutral s-p pairs: both exponents {alpha} bohr^-2, "
      f"threshold {threshold:.0e} hartree")
print("R/bohr, integral/hartree, bound/hartree, bound/|integral|, R*(hybrid|s)")
for R in (10.0, 20.0, 50.0, 100.0):
    mol, eri = model_orbitals([(0, 0, 0), (0, 0, R)],
                              [[(0, alpha), (1, alpha)]] * 2)
    mu = mol.intor("int1e_r")[2][0, 3]
    value = eri[0, 3, 4, 7]
    bound = np.sqrt(eri[0, 3, 0, 3] * eri[4, 7, 4, 7])
    assert abs(mol.intor("int1e_ovlp")[0, 3]) < 1e-12
    assert close(value, -2 * mu**2 / R**3, 1e-6)
    hybrid = np.array([1.0, 0.0, 0.0, 1.0]) / np.sqrt(2)
    scaled = R * (hybrid @ eri[:4, :4, 4, 4] @ hybrid)
    hybrid_dipole = hybrid @ mol.intor("int1e_r")[2][:4, :4] @ hybrid
    assert abs(scaled - 1 - hybrid_dipole / R) < 1 / R**2
    print(f" {R:5.1f}  {value:.4e}  {bound:.6f}  {bound/abs(value):.4e}"
          f"  {scaled:.6f}")
assert abs(value) < threshold < bound
print(f"Dipole of s-p pair density = {mu:.6f} e bohr")
print(f"Dipole of hybrid density = {hybrid_dipole:.6f} e bohr")
print("OK")
```

Running it gives:

```
Neutral density (1-r/3)exp(-r), r in bohr, atomic units:
 Coulomb energy form, real space = 13.159473 hartree
 Coulomb energy form, k space    = 13.159472 hartree
 form with kernel |r-r'|         = -61.410872 e^2 bohr
Pair densities in matrix = 10
Lowest eigenvalue, unit-diagonal matrix = 1.951e-02
Complex orbitals: integrals tested = 625
 violations with Q^2=(ij|ji): 0
 violations with Q^2=|(ij|ij)|: 288
Pair: exponents 1.0, 0.5 bohr^-2; d = 1.0 bohr; p = 1.5 bohr^-2
R/bohr, integral/hartree, bound/hartree, bound/integral, (S^2/R)/hartree
   2.0  0.212058  0.420462    1.9828  0.215135
   5.0  0.086054  0.420462    4.8860  0.086054
  10.0  0.043027  0.420462    9.7721  0.043027
  20.0  0.021514  0.420462   19.5441  0.021514
  50.0  0.008605  0.420462   48.8603  0.008605
Overlap S = 0.655950
Integral at R=0 (equals bound) = 0.420462 hartree
Form for density minus copy, R=2 bohr = 0.416810 hartree
Inside one pair: d/bohr, S, Q/hartree^(1/2)
 1.0  6.5595e-01  6.4843e-01
 2.0  2.4131e-01  2.3854e-01
 4.0  4.4198e-03  4.3691e-03
 6.0  5.6247e-06  5.5603e-06
Neutral s-p pairs: both exponents 1.0 bohr^-2, threshold 1e-06 hartree
R/bohr, integral/hartree, bound/hartree, bound/|integral|, R*(hybrid|s)
  10.0  -5.0000e-04  0.188063  3.7613e+02  1.052500
  20.0  -6.2500e-05  0.188063  3.0090e+03  1.025625
  50.0  -4.0000e-06  0.188063  4.7016e+04  1.010100
 100.0  -5.0000e-07  0.188063  3.7613e+05  1.005025
Dipole of s-p pair density = 0.500000 e bohr
Dipole of hybrid density = 0.500000 e bohr
OK
```
